# Sample Count and Usable Gap Width in Exponential Free-Energy Averaging: a numerical check

```python
"""
Result under test: exponential averaging from ensemble 0 to ensemble 1 needs
about exp(D) independent samples, D = beta*(DeltaF - <u>_1), where u = U1 - U0
is the energy gap and D is the dissipated work, in kT, of the instantaneous
reverse switch 1 -> 0. This holds when L = beta*(DeltaF - u) is concentrated
about D in ensemble 1. For a Gaussian gap of standard deviation sigma,
s = beta*sigma and D = s**2/2.
Widths: ceiling kT*sqrt(2 ln N); for a small rms error eps of beta*DeltaF,
usable width kT*sqrt(ln(1 + N*eps**2)).
I_N is the sample mean of w = exp(L); its exact mean is 1, and the error of
the estimated beta*DeltaF is -ln(I_N).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.stats import norm

rng = np.random.default_rng(20517)


def gaussian_means(s, n_samples, n_repeats):
    """Independent values of I_N for a Gaussian gap, sampled in ensemble 0."""
    z = rng.standard_normal((n_repeats, n_samples))
    return np.exp(s * z - 0.5 * s * s).mean(axis=1)


# Gaussian gap: reweight numerically and compare with the closed results.
s_test, mean_test = 1.7, 0.6           # beta*sigma and beta*<u>_0


def reweighted(f):
    return quad(lambda x: f(x) * norm.pdf(x, mean_test, s_test) * np.exp(-x),
                -22, 20, epsabs=1e-12, limit=200)[0]


z_ratio = reweighted(lambda x: 1.0)
df_test = -np.log(z_ratio)
mean_1 = reweighted(lambda x: x) / z_ratio
var_1 = reweighted(lambda x: (x - mean_1) ** 2) / z_ratio
assert abs(mean_1 - (mean_test - s_test**2)) < 1e-7
assert abs(var_1 - s_test**2) < 1e-7
assert abs((df_test - mean_1) - s_test**2 / 2) < 1e-7

# Mean weight below a cut equals the ensemble-1 probability below that cut.
d_test = s_test**2 / 2
cut = 0.8
below = quad(lambda x: np.exp(x) * norm.pdf(x, -d_test, s_test), -22, cut,
             epsabs=1e-12, limit=200)[0]
assert abs(below - norm.cdf((cut - d_test) / s_test)) < 1e-7

# Rigorous bounds against simulation: too few samples, then enough samples.
n_conf = 1000
s_few, delta = 6.0, 0.5
t_few = s_few**2 / 2 - np.log(n_conf)
bound_few = (np.exp(-t_few / 2)
             + norm.cdf(-t_few / 2 / s_few) / (1 - delta))
prob_few = np.mean(gaussian_means(s_few, n_conf, 3000) >= 1 - delta)
assert t_few > 0 and prob_few <= bound_few < 1
s_many = 1.0
t_many = np.log(n_conf) - s_many**2 / 2
bound_many = np.exp(-t_many / 4) + 2 * norm.sf(t_many / 2 / s_many)
dev_many = np.mean(np.abs(gaussian_means(s_many, n_conf, 3000) - 1))
assert t_many > 0 and dev_many <= bound_many < 1


# Growth law: count at which the median of I_N reaches one half.
def threshold_count(d, n_repeats=1000):
    s = np.sqrt(2 * d)
    n_max = int(15 * np.exp(d))
    grid = np.unique(np.geomspace(1, n_max, 60).astype(int))
    record = np.empty((n_repeats, grid.size))
    for i in range(n_repeats):
        running = np.cumsum(np.exp(s * rng.standard_normal(n_max) - d))
        record[i] = running[grid - 1] / grid
    med = np.median(record, axis=0)
    j = int(np.argmax(med >= 0.5))
    assert j > 0 and med[j] >= 0.5
    frac = (0.5 - med[j - 1]) / (med[j] - med[j - 1])
    log_grid = np.log(grid)
    return np.exp(log_grid[j - 1] + frac * (log_grid[j] - log_grid[j - 1]))


d_values = [2.0, 4.0, 6.0, 8.0]
counts = [threshold_count(d) for d in d_values]
slope = np.log(counts[3] / counts[1]) / (d_values[3] - d_values[1])
# Leading slope is 1; the window allows for the slowly varying prefactor
# at finite D and for the sampling noise of the medians.
assert 0.85 < slope < 1.30

# Direction: the same soft and stiff harmonic modes sampled from either end.
n_modes, ratio = 10, 5.0


def reverse_dissipation(r):
    """D per mode by quadrature; beta*U0 = x^2/2 and beta*U1 = r*x^2/2."""
    z0 = quad(lambda x: np.exp(-x * x / 2), -40, 40, points=[0])[0]
    z1 = quad(lambda x: np.exp(-r * x * x / 2), -40, 40, points=[0])[0]
    gap = quad(lambda x: (r - 1) * x * x / 2 * np.exp(-r * x * x / 2),
               -40, 40, points=[0])[0] / z1
    return -np.log(z1 / z0) - gap


def harmonic_errors(r):
    y = rng.chisquare(n_modes, size=(3000, n_conf))
    log_w = 0.5 * n_modes * np.log(r) - 0.5 * (r - 1) * y
    return -np.log(np.exp(log_w).mean(axis=1))


d_to_stiff = n_modes * reverse_dissipation(ratio)
d_to_soft = n_modes * reverse_dissipation(1 / ratio)
for r, d in ((ratio, d_to_stiff), (1 / ratio, d_to_soft)):
    assert abs(d - n_modes / 2 * (1 / r - 1 + np.log(r))) < 1e-6
err_to_stiff = np.median(np.abs(harmonic_errors(ratio)))
err_to_soft = np.median(np.abs(harmonic_errors(1 / ratio)))
assert d_to_stiff < np.log(n_conf) < d_to_soft
assert err_to_stiff < 0.5 and err_to_soft > 1.0

# Counterexample without concentration: a rare, very large weight.
rare_prob_1, rare_log_w = 0.05, 200.0
rare_prob_0 = rare_prob_1 * np.exp(-rare_log_w)
common_w = (1 - rare_prob_1) / (1 - rare_prob_0)
d_rare = rare_prob_1 * rare_log_w + (1 - rare_prob_1) * np.log(common_w)
hits = rng.random((1000, n_conf)) < rare_prob_0
rare_means = np.where(hits, np.exp(rare_log_w), common_w).mean(axis=1)
err_rare = np.median(np.abs(np.log(rare_means)))
assert d_rare > np.log(n_conf) and err_rare < 0.1

# Worked example.
temperature, eps, atom_width = 300.0, 0.1, 5.0
kt = const.k * temperature / const.e * 1e3                 # meV
to_kj = const.e * const.N_A * 1e-6                         # meV -> kJ/mol


def widths(n):
    return np.sqrt(np.log(1 + n * eps**2)), np.sqrt(2 * np.log(n))


s_use, s_ceiling = widths(n_conf)
s_use_big, s_ceiling_big = widths(10**6)
scan = []
for s in (1.0, s_use, 2.0, 3.0, s_ceiling):
    error = -np.log(gaussian_means(s, n_conf, 4000))
    scan.append((s, error.mean(), np.sqrt(np.mean(error**2))))
# The width formula is leading order in the error, hence 15 percent.
assert abs(scan[1][2] / eps - 1) < 0.15
assert scan[-1][1] > 0.5

print(f"temperature: {temperature:.0f} K;  kT: {kt:.2f} meV")
print(f"independent configurations N: {n_conf};  ln N: {np.log(n_conf):.3f}")
print(f"target rms error of DeltaF: {eps:.2f} kT = {eps * kt:.2f} meV")
for name, s in (("usable", s_use), ("ceiling", s_ceiling)):
    print(f"{name} gap width: {s:.3f} kT = {s * kt:.1f} meV"
          f" = {s * kt * to_kj:.2f} kJ/mol")
    print(f"  reverse dissipated work: {s * s / 2:.3f} kT"
          f" = {s * s / 2 * kt:.1f} meV;  exp(D): {np.exp(s * s / 2):.2f}")
    print(f"  atoms at {atom_width:.0f} meV per atom:"
          f" {(s * kt / atom_width) ** 2:.1f}")
print(f"N = 1000000: usable {s_use_big:.3f} kT = {s_use_big * kt:.1f} meV,"
      f" ceiling {s_ceiling_big:.3f} kT = {s_ceiling_big * kt:.1f} meV")
print("simulated errors of DeltaF, Gaussian gap, N = 1000:")
for s, bias, rms in scan:
    print(f"  width {s:.3f} kT: bias {bias:.3f} kT, rms error {rms:.3f} kT")
print("simulated count at which the median of I_N reaches 1/2:")
for d, count in zip(d_values, counts):
    print(f"  D = {d:.0f}: count {count:.0f}, ln(count) {np.log(count):.2f},"
          f" exp(D) {np.exp(d):.0f}")
print(f"slope of ln(count) against D, from D = 4 to 8: {slope:.2f}")
print(f"bound, too few (s = {s_few:.0f}, N = 1000):"
      f" P(I_N >= {1 - delta:.1f}) = {prob_few:.4f} <= {bound_few:.3f}")
print(f"bound, enough (s = {s_many:.0f}, N = 1000):"
      f" E|I_N - 1| = {dev_many:.4f} <= {bound_many:.3f}")
print(f"harmonic modes: {n_modes}; stiffness ratio: {ratio:.0f}; N = 1000")
print(f"  soft to stiff: reverse dissipation {d_to_stiff:.2f} kT,"
      f" forward {d_to_soft:.2f} kT, median |error| {err_to_stiff:.2f} kT")
print(f"  stiff to soft: reverse dissipation {d_to_soft:.2f} kT,"
      f" forward {d_to_stiff:.2f} kT, median |error| {err_to_soft:.2f} kT")
print(f"counterexample: ensemble-1 probability {rare_prob_1:.2f}"
      f" of log weight {rare_log_w:.0f}")
print(f"  D = {d_rare:.2f}, median |error| {err_rare:.3f} kT at N = 1000")
print("PASS")
```

It prints:

```
temperature: 300 K;  kT: 25.85 meV
independent configurations N: 1000;  ln N: 6.908
target rms error of DeltaF: 0.10 kT = 2.59 meV
usable gap width: 1.549 kT = 40.0 meV = 3.86 kJ/mol
  reverse dissipated work: 1.199 kT = 31.0 meV;  exp(D): 3.32
  atoms at 5 meV per atom: 64.1
ceiling gap width: 3.717 kT = 96.1 meV = 9.27 kJ/mol
  reverse dissipated work: 6.908 kT = 178.6 meV;  exp(D): 1000.00
  atoms at 5 meV per atom: 369.3
N = 1000000: usable 3.035 kT = 78.5 meV, ceiling 5.257 kT = 135.9 meV
simulated errors of DeltaF, Gaussian gap, N = 1000:
  width 1.000 kT: bias 0.001 kT, rms error 0.040 kT
  width 1.549 kT: bias 0.007 kT, rms error 0.098 kT
  width 2.000 kT: bias 0.018 kT, rms error 0.184 kT
  width 3.000 kT: bias 0.220 kT, rms error 0.576 kT
  width 3.717 kT: bias 0.673 kT, rms error 1.083 kT
simulated count at which the median of I_N reaches 1/2:
  D = 2: count 8, ln(count) 2.08, exp(D) 7
  D = 4: count 68, ln(count) 4.23, exp(D) 55
  D = 6: count 715, ln(count) 6.57, exp(D) 403
  D = 8: count 4586, ln(count) 8.43, exp(D) 2981
slope of ln(count) against D, from D = 4 to 8: 1.05
bound, too few (s = 6, N = 1000): P(I_N >= 0.5) = 0.0247 <= 0.359
bound, enough (s = 1, N = 1000): E|I_N - 1| = 0.0332 <= 0.203
harmonic modes: 10; stiffness ratio: 5; N = 1000
  soft to stiff: reverse dissipation 4.05 kT, forward 11.95 kT, median |error| 0.29 kT
  stiff to soft: reverse dissipation 11.95 kT, forward 4.05 kT, median |error| 1.37 kT
counterexample: ensemble-1 probability 0.05 of log weight 200
  D = 9.95, median |error| 0.051 kT at N = 1000
PASS
```
